\section*{Why Restricted Hartree–Fock Fails for Stretched Minimal-Basis H₂}

\section*{The problem}

Two protons $A$ and $B$ are held a distance $R$ apart and share two electrons. The basis is minimal: one function on each proton. This problem asks what the restricted Hartree--Fock (RHF) energy becomes when the molecule is stretched, how it compares with the energy of two separate hydrogen atoms, and which part of the wavefunction causes the discrepancy.

Atomic units are used: energies are in hartree and lengths in bohr. The nuclei are fixed and the treatment is non-relativistic. The Hamiltonian is
\begin{equation}
H=h(1)+h(2)+\frac1{r_{12}}+\frac1R,\qquad
h=-\tfrac12\nabla^2-\frac1{r_A}-\frac1{r_B}.
\end{equation}
The basis functions $a$ and $b$ are the same real, normalized, spherical 1s-type function, centred on $A$ and on $B$. Its shape does not change with $R$, and it decays at least exponentially, as do its derivatives. Repulsion integrals are written
\begin{equation}
(pq|rs)=\iint p(1)q(1)\,\frac1{r_{12}}\,r(2)s(2)\,d^3r_1\,d^3r_2 .
\end{equation}
Three further symbols are needed:
\begin{equation}
E_H=\langle a|-\tfrac12\nabla^2-\tfrac1{r_A}|a\rangle,\qquad
U=(aa|aa),\qquad S=\langle a|b\rangle .
\end{equation}
``Two hydrogen atoms'' means the energy $2E_H$, in the same basis as the molecule. A quantity is called \emph{negligible} if it vanishes faster than any power of $1/R$ as $R\to\infty$.

For the numbers, $a$ is a contraction of six Gaussians (STO-6G) whose exponents have been rescaled to minimize the energy of the free atom. This gives $E_H=-0.499827$ and $U=0.625004$. The values computed in this basis are collected in the table at the end.

\section*{(a) The energy of the doubly occupied bonding orbital}

\textbf{Question.} Both electrons occupy the bonding orbital $g\propto a+b$ with opposite spins. Write the energy in terms of integrals over $a$ and $b$.

\textbf{Solution.} The spatial wavefunction is $g(1)g(2)$, multiplied by the singlet spin function. Each electron contributes $\langle g|h|g\rangle$, and their repulsion is $(gg|gg)$, so
\begin{equation}
E=2h_{gg}+(gg|gg)+\frac1R. \label{eq:E}
\end{equation}
Since $\langle a+b|a+b\rangle=2+2S$, the normalized orbital is $g=(a+b)/\sqrt{2(1+S)}$. By symmetry $h_{aa}=h_{bb}$, and $h_{ab}=h_{ba}$, so
\begin{equation}
h_{gg}=\frac{2h_{aa}+2h_{ab}}{2(1+S)}=\frac{h_{aa}+h_{ab}}{1+S}.
\end{equation}
The density of one electron is $g^2=(a^2+2ab+b^2)/[2(1+S)]$. Its repulsion with an identical density is
\begin{align}
(gg|gg)&=\frac{2U+2(aa|bb)+8(aa|ab)+4(ab|ab)}{4(1+S)^2}\nonumber\\
&=\frac{U+(aa|bb)+4(aa|ab)+2(ab|ab)}{2(1+S)^2}. \label{eq:gggg}
\end{align}
Here $(bb|bb)=U$ and $(bb|ab)=(aa|ab)$ by symmetry. The factor 8 collects the four terms $(aa|ab)$ and the four terms $(bb|ab)$.

\section*{(b) The integrals at large distance}

\textbf{Question.} Which integrals are negligible, and what do the others become?

\textbf{Solution.} Divide space by the plane midway between the protons. On $B$'s side $r_A\ge R/2$, so only the tail of $a$ is present there. The Cauchy--Schwarz inequality bounds that side's share of $\int|ab|$ by
\begin{equation}
\varepsilon=\Big(\int_{r_A>R/2}a^2\,d^3r\Big)^{1/2},
\end{equation}
because $b$ is normalized. The other side obeys the same bound, so $|S|\le\int|ab|\,d^3r\le2\varepsilon$, which is negligible. The same division works for $h_{ab}$. The functions $\nabla^2b$, $b/r_B$ and $a/r_A$ are square-integrable, and in each half-space one of the two factors in the integrand is a tail.

Next consider the potential of the spherical charge $a^2$ at distance $r$ from $A$. Charge inside radius $r$ acts as if it sat at the centre, while a shell at $s>r$ contributes its charge divided by $s$. Therefore
\begin{equation}
V_a(r)=\frac1r-\int_{s>r}a^2(s)\Big(\frac1r-\frac1s\Big)d^3s . \label{eq:V}
\end{equation}
This potential is largest at the centre, where it is finite. Hence $(aa|ab)=\int V_a\,ab\,d^3r$ is at most $V_a(0)\int|ab|\,d^3r$, which is negligible. For $(ab|ab)$, the inequality $|ab|\le(a^2+b^2)/2$ shows that the potential of $|ab|$ is bounded too, so this integral is also negligible.

The attraction of $a^2$ to the distant proton is \eqref{eq:V} at $r=R$. The correction there contains only charge beyond $R$, so
\begin{equation}
\langle a|\tfrac1{r_B}|a\rangle=\frac1R+\text{negligible}.
\end{equation}
For the two-centre repulsion, $(aa|bb)=\int b^2V_a(r_A)\,d^3r$. The term $1/r_A$ of $V_a$ gives $1/R$ by the result just found, with the atoms exchanged. The correction in \eqref{eq:V} is small on $B$'s side. On $A$'s side it is at most $1/r_A$, and it multiplies the tail of $b^2$. Within unit distance of $A$ the singularity $1/r_A$ is integrable and $b^2$ is negligible throughout; beyond that distance $1/r_A\le1$ and the tail of $b^2$ holds negligible charge. Thus, up to negligible terms,
\begin{equation}
(aa|bb)\to\frac1R,\qquad h_{aa}=E_H-\langle a|\tfrac1{r_B}|a\rangle\to E_H-\frac1R. \label{eq:lim}
\end{equation}
At $R=20$ the computed values are $(aa|bb)=0.050000$ and $h_{aa}=-0.549827$, in agreement with $1/R=0.05$. The overlap is $S=3.8\times10^{-8}$. Such small quantities depend on the far tail, which six Gaussians make too short: the exact 1s function gives $S=3.2\times10^{-7}$ at $R=20$, and it raises the full-CI ionic weight at $R=10$ in (g) from $4.5\times10^{-6}$ to $4.7\times10^{-6}$.

\section*{(c) The RHF energy of the stretched molecule}

\textbf{Question.} Find the excess of the energy in (a) over $2E_H$ at large $R$, including any term in $1/R$.

\textbf{Solution.} The denominators containing $S$ multiply bounded quantities, so replacing them by their values at $S=0$ makes a negligible error. Then
\begin{equation}
2h_{gg}\to2E_H-\frac2R,\qquad (gg|gg)\to\frac12\Big(U+\frac1R\Big).
\end{equation}
Equation \eqref{eq:E} becomes
\begin{align}
E_{\rm RHF}&\to2E_H-\frac2R+\frac U2+\frac1{2R}+\frac1R\nonumber\\
&=2E_H+\frac U2-\frac1{2R}. \label{eq:main}
\end{align}
The three contributions to the $1/R$ term are the attraction of the electrons to the distant protons ($-2$), the electron repulsion ($+\tfrac12$) and the proton repulsion ($+1$). For neutral atoms they would cancel. They do not cancel here because the electrons repel each other across the distance $R$ only half of the time. In the other half both are on the same atom, and that costs $U/2$ on average.

For the exact 1s orbital, $a^2=e^{-2r}/\pi$, the constant can be found by hand. The radial density is $4r^2e^{-2r}$, and the charge inside and outside $r$ gives
\begin{align}
V_a(r)&=\frac1r\big[1-e^{-2r}(1+2r+2r^2)\big]+e^{-2r}(1+2r)\nonumber\\
&=\frac1r-e^{-2r}\Big(1+\frac1r\Big).
\end{align}
Therefore
\begin{align}
U&=\int_0^\infty4r^2e^{-2r}V_a(r)\,dr\nonumber\\
&=4\int_0^\infty\big(re^{-2r}-r^2e^{-4r}-re^{-4r}\big)dr\nonumber\\
&=4\Big(\frac14-\frac1{32}-\frac1{16}\Big)=\frac58 .
\end{align}
The excess at infinite separation is then $5/16=0.3125$ hartree. The Gaussian contraction gives $U/2=0.312502$ hartree, or $8.504$ eV. This constant belongs to the frozen atomic shape. If the 1s exponent $\zeta$ may relax, the energy at infinite separation is $\zeta^2-2\zeta+5\zeta/16$, whose minimum at $\zeta=27/32$ leaves an excess of $1-(27/32)^2=0.288$ hartree. Large basis sets (aug-cc-pVTZ, aug-cc-pVQZ) give $0.2846$ hartree, or $7.74$ eV. The $-1/(2R)$ term survives there, but the remainder falls only as a power, about $-2/R^4$.

At $R=20$ the energy can be assembled from the integrals:
\begin{equation}
2(-0.549827)+\frac{0.625004+0.050000}2+0.050000=-0.712152 .
\end{equation}
The RHF calculation gives the same value. Subtracting $2E_H=-0.999654$ leaves an excess of $0.287502$ hartree, or $7.823$ eV. Other distances show where the law applies:
\begin{center}
\begin{tabular}{rrr}
$R$ & $E_{\rm RHF}-2E_H$ & $U/2-1/(2R)$\\
1.4 & $-0.0910$ & $-0.0446$\\
4 & $0.1046$ & $0.1875$\\
6 & $0.2049$ & $0.2292$\\
10 & $0.2614$ & $0.2625$\\
20 & $0.2875$ & $0.2875$\\
50 & $0.3025$ & $0.3025$
\end{tabular}
\end{center}
At $R=10$ the difference is about $0.4\%$ of the RHF excess. At $R=4$ the functions still overlap appreciably and the law fails.

\section*{(d) Could another restricted orbital do better?}

\textbf{Question.} RHF seeks the lowest energy with both electrons in one spatial orbital. At large $R$, test the real orbitals $\psi=\cos\theta\,a+\sin\theta\,b$, which include the choice of placing both electrons on one atom.

\textbf{Solution.} Write $c=\cos\theta$ and $s=\sin\theta$, and drop negligible terms. The one-electron energy is $2(c^2+s^2)(E_H-1/R)=2E_H-2/R$. The repulsion is $(c^4+s^4)U+2c^2s^2/R$. Let
\begin{equation}
x=c^4+s^4=(c^2+s^2)^2-2c^2s^2=1-\tfrac12\sin^22\theta, \label{eq:x}
\end{equation}
so that $2c^2s^2=1-x$. Adding the proton repulsion gives
\begin{equation}
E(\theta)-2E_H\to-\frac1R+xU+\frac{1-x}R=x\Big(U-\frac1R\Big).
\end{equation}
For $U>1/R$, which holds at large $R$, the minimum is at the smallest possible $x$. By \eqref{eq:x} this is $x=\tfrac12$, at $\theta=\pm45^\circ$. The plus sign is the bonding orbital and the minus sign the antibonding one; their energies differ by a negligible amount at large $R$. The result \eqref{eq:main} is therefore the restricted minimum among real orbitals. Placing both electrons on one atom gives $x=1$ and doubles the excess.

\section*{(e) Covalent and ionic parts}

\textbf{Question.} Split the RHF wavefunction into a part with one electron on each atom and a part with both on the same atom. Find the energy of each part at large $R$.

\textbf{Solution.} A clean split needs orthogonal atomic functions. Let $u=(a-b)/\sqrt{2(1-S)}$ be the normalized antibonding orbital, which is orthogonal to $g$, and define
\begin{equation}
a'=\frac{g+u}{\sqrt2},\qquad b'=\frac{g-u}{\sqrt2}.
\end{equation}
These are orthonormal, and they differ from $a$ and $b$ by terms of order $S$. Adding them gives $g=(a'+b')/\sqrt2$ at every $R$. With the shorthand $a'b'=a'(1)b'(2)$, the product becomes
\begin{equation}
g(1)g(2)=\tfrac12(a'a'+a'b'+b'a'+b'b')
=\frac{\Phi_{\rm cov}+\Phi_{\rm ion}}{\sqrt2},
\end{equation}
\begin{equation}
\Phi_{\rm cov}=\frac{a'b'+b'a'}{\sqrt2},\qquad
\Phi_{\rm ion}=\frac{a'a'+b'b'}{\sqrt2}.
\end{equation}
Both functions are normalized, so the ionic weight is $\tfrac12$ at every distance. Let $E_{\rm cov}$ and $E_{\rm ion}$ be their energies and $W=\langle\Phi_{\rm cov}|H|\Phi_{\rm ion}\rangle$ their coupling. Then
\begin{equation}
E_{\rm RHF}=\tfrac12(E_{\rm cov}+E_{\rm ion})+W. \label{eq:split}
\end{equation}
With primes on all integrals to denote orthogonal functions, the matrix elements are
\begin{align}
E_{\rm cov}&=2h'_{aa}+(aa|bb)'+(ab|ab)'+\frac1R,\\
E_{\rm ion}&=2h'_{aa}+U'+(ab|ab)'+\frac1R,\\
W&=2h'_{ab}+2(aa|ab)'.
\end{align}
In the first two lines, $(ab|ab)'$ is the cross term between the two products. In the third, each of the four cross terms equals $h'_{ab}+(aa|ab)'$, and the normalization contributes a factor $\tfrac12$. At large $R$ the primes may be dropped, and \eqref{eq:lim} gives
\begin{align}
E_{\rm cov}&\to2E_H-\frac2R+\frac1R+\frac1R=2E_H,\\
E_{\rm ion}&\to2E_H-\frac2R+U+\frac1R=2E_H+U-\frac1R,\\
W&\to0 .
\end{align}
The covalent part describes two neutral atoms and has no $1/R$ term. The ionic part describes a proton and an H$^-$ ion, in an equal superposition of the two placements. Creating this pair from two atoms costs $U$ in this basis, and the opposite charges attract with energy $-1/R$. The frozen function describes H$^-$ poorly: its energy $2E_H+U$ lies $0.125$ hartree above $E_H$, whereas the real ion is bound, and full CI in a large basis (aug-cc-pVQZ) puts the cost of the pair near $0.473$ hartree.

Half of the ionic excess is the RHF excess. At $R=20$ the ionic excess is $0.575004$, and its half is $0.287502$, as in (c). At $R=10$ the computed coupling $W=-0.0011$ accounts for nearly all of the difference between RHF and the asymptotic law.

\section*{(f) Is the ionic part the cause of the tail?}

\textbf{Question.} Vary the ionic weight and see how the constant and the tail respond. Then explain why RHF cannot remove them.

\textbf{Solution.} Take a normalized state with ionic weight $w$,
\begin{equation}
\Phi_w=\sqrt{1-w}\,\Phi_{\rm cov}+\sqrt w\,\Phi_{\rm ion}.
\end{equation}
Its energy is
\begin{align}
E_w&=(1-w)E_{\rm cov}+wE_{\rm ion}+2\sqrt{w(1-w)}\,W\nonumber\\
&\to2E_H+w\Big(U-\frac1R\Big).
\end{align}
The constant and the tail are both proportional to $w$. They vanish together at $w=0$, and $w=\tfrac12$ restores \eqref{eq:main}. For $w=0,\ 0.25,\ 0.5$ and $1$, the computed coefficients of $1/R$ are $0$, $-0.25$, $-0.5$ and $-1$.

RHF cannot lower $w$ below one half. For the orbital $\cos\theta\,a'+\sin\theta\,b'$, the amplitudes of $a'a'$ and $b'b'$ are $\cos^2\theta$ and $\sin^2\theta$. The total weight of doubly occupied atoms is therefore $\cos^4\theta+\sin^4\theta$, the quantity $x$ of \eqref{eq:x}, which is never less than $\tfrac12$. Both electrons share one orbital, so the position of one does not influence that of the other.

The tail also produces a force. Differentiating \eqref{eq:main},
\begin{equation}
\frac{dE_{\rm RHF}}{dR}\to\frac1{2R^2}>0 .
\end{equation}
The energy rises with distance, so the atoms attract. At $R=40$ the slope is $3.125\times10^{-4}$ hartree/bohr, in agreement with this formula. Two neutral, spherical atoms have no such Coulomb force. It is half the attraction between H$^+$ and H$^-$.

\section*{(g) Letting the ionic weight adjust}

\textbf{Question.} Keep the same two basis functions but let the energy determine the mixture of $\Phi_{\rm cov}$ and $\Phi_{\rm ion}$. What happens to the excess?

\textbf{Solution.} The other two products, $a'a'-b'b'$ and $a'b'-b'a'$, change sign when the atoms are exchanged, so they do not mix with $\Phi_{\rm cov}$ and $\Phi_{\rm ion}$. Full configuration interaction (full CI) for the symmetric singlet is thus a $2\times2$ problem:
\begin{equation}
\begin{pmatrix}E_{\rm cov}&W\\W&E_{\rm ion}\end{pmatrix}
\begin{pmatrix}c_{\rm cov}\\c_{\rm ion}\end{pmatrix}
=E\begin{pmatrix}c_{\rm cov}\\c_{\rm ion}\end{pmatrix}.
\end{equation}
Let $\Delta=E_{\rm ion}-E_{\rm cov}$. The lower root of $(E_{\rm cov}-E)(E_{\rm ion}-E)=W^2$ is
\begin{equation}
E=\frac{E_{\rm cov}+E_{\rm ion}}2-\sqrt{\frac{\Delta^2}4+W^2}.
\end{equation}
For $|W|\ll\Delta$ the square root is $\Delta/2+W^2/\Delta$ to leading order. The second row gives $c_{\rm ion}=-Wc_{\rm cov}/(E_{\rm ion}-E)$. Hence
\begin{equation}
E\simeq E_{\rm cov}-\frac{W^2}{\Delta},\qquad
w\simeq\frac{W^2}{\Delta^2}.
\end{equation}
As $R\to\infty$, $\Delta\to U$ while $W$ is negligible. The ionic weight goes to zero and the energy goes to $2E_H$, with no constant excess and no $1/R$ tail.

At $R=6$ the computed values are $E_{\rm cov}-2E_H=0.000894$, $W=-0.025753$ and $\Delta=0.460324-0.000894=0.459430$. The estimates are
\begin{equation}
E-2E_H\simeq0.000894-\frac{(0.025753)^2}{0.459430}=-0.00055,
\end{equation}
and $w\simeq0.0031$. Diagonalization gives $-0.000545$ and $0.0031$. The weights at other distances show how the balance changes:
\begin{center}
\begin{tabular}{rrr}
$R$ & full-CI $E-2E_H$ & full-CI ionic weight\\
1.4 & $-0.1066$ & $0.39$\\
4 & $-0.0128$ & $0.059$\\
6 & $-0.0005$ & $0.0031$\\
10 & $-5\times10^{-7}$ & $4.5\times10^{-6}$
\end{tabular}
\end{center}
At $R=1.4$ RHF lies only $0.0156$ hartree above full CI in this basis. In a large basis (cc-pVQZ) this gap is $0.040$ hartree, and the full-CI energy relative to two atoms is $-0.174$ rather than $-0.1066$. The weight $0.39$ found there must be read with care, because it refers to the orthogonalized functions $a'$ and $b'$, each of which has a component on the other atom. Write $a=pg+qu$ and $b=pg-qu$ with $p^2=(1+S)/2$ and $q^2=(1-S)/2$. Then $ab+ba=2p^2gg-2q^2uu=(gg-uu)+S(gg+uu)=\sqrt2\,(\Phi_{\rm cov}+S\,\Phi_{\rm ion})$, using $gg-uu=a'b'+b'a'$ and $gg+uu=a'a'+b'b'$. The symmetrized product $ab+ba$, with one electron in $a$ and one in $b$, thus already has ionic weight $S^2/(1+S^2)$ by this measure. The labels covalent and ionic have their literal meaning only where $S$ is small. The failure of RHF on stretching lies in keeping the ionic weight at one half when the energy calls for zero. This is static correlation: two determinants, $g^2$ and $u^2$, are needed even for a qualitatively correct singlet state, since $\Phi_{\rm cov}=[g(1)g(2)-u(1)u(2)]/\sqrt2$. A single unrestricted determinant, with spin up in $a$ and spin down in $b$, also reaches $2E_H$ at large $R$, but it is an equal mixture of singlet and triplet, with $\langle S^2\rangle=1$.

Full CI is the reference within this basis, not the exact molecule. With no p functions, the basis cannot describe the mutual polarization of the atoms that gives the real, weak dispersion attraction at long range.

\section*{Table of computed values}
\begin{verbatim}
orbital scale factor (no unit; exponents are multiplied by its square) = 0.80646
E_H, one atom in this basis = -0.499827 hartree
2 E_H = -0.999654 hartree
U in this basis = 0.625004 hartree
U of exact 1s orbital = 0.625000 hartree
U/2 = 0.312502 hartree = 8.504 eV
Integrals at R = 20 bohr (hartree; S has no unit):
  1/R = 0.050000, <a|1/r_B|a> = 0.050000
  (aa|bb) = 0.050000, h_aa = -0.549827
  S = 3.8e-08, h_ab = -3.7e-08
  (aa|ab) = 3.9e-09, (ab|ab) = 4.2e-16
  E_RHF = -0.712152
  RHF excess = 7.823 eV
Energies minus 2 E_H (hartree), R in bohr:
   R     RHF        U/2-1/(2R)  difference
  1.4  -0.090994  -0.044641    -4.6e-02
  4.0   0.104602   0.187502    -8.3e-02
  6.0   0.204856   0.229168    -2.4e-02
 10.0   0.261387   0.262502    -1.1e-03
 15.0   0.279157   0.279168    -1.2e-05
 20.0   0.287502   0.287502    -5.1e-08
 30.0   0.295835   0.295835    -1.1e-14
 50.0   0.302502   0.302502     6.7e-16
   R     covalent   ionic      coupling   full CI
  1.4   0.391012   0.671514  -0.622257  -0.106604
  4.0   0.013348   0.404820  -0.104482  -0.012792
  6.0   0.000894   0.460324  -0.025753  -0.000545
 10.0   0.000002   0.525007  -0.001118  -0.000001
 15.0   0.000000   0.558337  -0.000012   0.000000
 20.0   0.000000   0.575004   0.000000   0.000000
 30.0   0.000000   0.591670   0.000000   0.000000
 50.0   0.000000   0.605004   0.000000   0.000000
Ionic weight (no unit): R in bohr, RHF, full CI
  1.4   0.5000    3.9e-01
  4.0   0.5000    5.9e-02
  6.0   0.5000    3.1e-03
 10.0   0.5000    4.5e-06
 15.0   0.5000    4.3e-10
 20.0   0.5000    7.8e-15
Coefficient of 1/R (hartree bohr) for chosen ionic weight:
  weight 0.00: 0.0000
  weight 0.25: -0.2500
  weight 0.50: -0.5000
  weight 1.00: -1.0000
RHF slope dE/dR at R = 40 bohr = 3.1250e-04 hartree/bohr
1/(2R^2) at R = 40 bohr = 3.1250e-04 hartree/bohr
\end{verbatim}
